# Layer-resolved absorption in a germanium-on-silicon photodiode by transfer matrices

## Result and scope

One backward sweep through a planar stack gives its reflectance $R$, its transmittance $T$ into the substrate and the fraction $A_j$ of incident power absorbed in each layer. For a lossless entrance medium of index $n_0$,

$$R+T+\sum_j A_j=1,\qquad
A_j=\frac{k_0\,\mathrm{Im}(n_j^2)}{n_0|E_{\rm inc}|^2}\int_j |E|^2\,dz .$$

Here $k_0$ is the vacuum wave number and $E_{\rm inc}$ the incident amplitude. In the photodiode treated below, the useful part is taken to be interband absorption in intrinsic germanium (i-Ge). Absorption in the doped contacts is counted separately.

The absorptances must come from this volume integral if closure is to test them. If each $A_j$ is defined as flux in minus flux out, the interior fluxes cancel in the sum for any set of interior values. Even with the integral, closure tests the algebra and not the material data.

The model assumes a plane wave at normal incidence, uniform isotropic nonmagnetic layers, flat interfaces, linear response and coherent interference within the stack. The exit medium is lossless and, in the basic calculation, returns no light.

## Fields and layer matrices

The algebra uses Gaussian atomic units, in which $c=1/\alpha_{\rm fs}$, with $\alpha_{\rm fs}$ the fine-structure constant. The time factor is $e^{-i\omega t}$, so an absorbing medium has $n=n'+i\kappa$ with $\kappa\ge0$. Conduction losses are included in the complex permittivity $n^2$.

Let $E$ point along $x$, the magnetic field $F$ along $y$, and $z$ into the stack. The two curl equations become

$$E'=ik_0F,\qquad F'=ik_0n^2E,\qquad k_0=\omega/c .$$

Both fields are tangential and there are no surface currents, so both are continuous at interfaces. Eliminating $F$ gives $E''=-k_0^2n^2E$. With $k=k_0n=k'+ik''$ and $z$ measured from the left face of a layer,

$$E=a e^{ikz}+b e^{-ikz},\qquad F=\frac{E'}{ik_0}=n(ae^{ikz}-be^{-ikz}).$$

Let $a$ and $b$ now denote the wave amplitudes at a chosen face. Adding and subtracting $E=a+b$ and $F/n=a-b$ gives

$$a=\tfrac12(E+F/n),\qquad b=\tfrac12(E-F/n).$$

The forward wave gains $e^{ikd}$ between the left face L and the right face R, while the backward wave gains $e^{-ikd}$. Going from right to left therefore requires

$$a_L=a_Re^{-ikd},\qquad b_L=b_Re^{ikd}.$$

Substitution into $E_L=a_L+b_L$ and $F_L=n(a_L-b_L)$ gives the equivalent matrix

$$\begin{pmatrix}E_L\\F_L\end{pmatrix}=
\begin{pmatrix}\cos kd&-(i/n)\sin kd\\-in\sin kd&\cos kd\end{pmatrix}
\begin{pmatrix}E_R\\F_R\end{pmatrix}.$$

In the exit medium, of real index $n_s$, there is only an outgoing wave. Its amplitude may be set to one, so the sweep starts with $(E,F)=(1,n_s)$. At the front, $E=E_{\rm inc}(1+r)$ and $F=n_0E_{\rm inc}(1-r)$, hence

$$E_{\rm inc}=\frac{E+F/n_0}{2},\qquad
r=\frac{E-F/n_0}{2E_{\rm inc}},\qquad R=|r|^2 .$$

The transmitted and incident fluxes are proportional to $n_s\cdot1^2$ and $n_0|E_{\rm inc}|^2$, so $T=n_s/(n_0|E_{\rm inc}|^2)$.

## Absorption and closure

The time-averaged flux is $S=(c/8\pi)\mathrm{Re}(E^*F)$. From the first-order equations,

$$\begin{aligned}
\frac{d}{dz}\mathrm{Re}(E^*F)
&=\mathrm{Re}\left[(ik_0F)^*F+E^*(ik_0n^2E)\right]\\
&=\mathrm{Re}\left[-ik_0|F|^2+ik_0n^2|E|^2\right]
=-k_0\mathrm{Im}(n^2)|E|^2 .
\end{aligned}$$

The first term vanishes because it is imaginary. Multiplying by $c/8\pi$ gives $dS/dz=-(\omega/8\pi)\mathrm{Im}(n^2)|E|^2$. The absorbed power per volume is minus this derivative; division by the incident flux yields the formula for $A_j$.

For closure, first allow a complex entrance index $n_0=n_0'+in_0''$ and normalize by $n_0'|E_{\rm inc}|^2$. At the front,

$$\frac{\mathrm{Re}(E^*F)}{|E_{\rm inc}|^2}
=\mathrm{Re}[n_0(1+r^*)(1-r)]
=n_0'(1-R)+2n_0''\,\mathrm{Im}\,r,$$

because $r^*-r=-2i\,\mathrm{Im}\,r$. Integrating the flux equation through the stack shows that this equals $n_0'(T+\sum_jA_j)$. Thus

$$R+T+\sum_jA_j=1+2\frac{n_0''}{n_0'}\mathrm{Im}\,r .$$

The sum is one when $n_0''=0$. In a lossy entrance medium, incident and reflected fluxes do not add independently.

## The layer integral

Squaring the field gives forward, backward and interference terms:

$$|E|^2=|a_L|^2e^{-2k''z}+|b_L|^2e^{2k''z}
+2\mathrm{Re}(a_Lb_L^*e^{2ik'z}).$$

The backward term is better referred to the right face, where $|b_L|^2=|b_R|^2e^{-2k''d}$. Integration from $0$ to $d$ then gives

$$\int_j|E|^2dz=(|a_L|^2+|b_R|^2)g
+2\mathrm{Re}(a_Lb_L^*q),$$

$$g=\frac{1-e^{-2k''d}}{2k''},\qquad
q=\frac{e^{2ik'd}-1}{2ik'}=e^{ik'd}\frac{\sin k'd}{k'} .$$

For $k''\to0$, $g\to d$; for $k'\to0$, $q\to d$.

If several local processes contribute to $\mathrm{Im}(n^2)=\sum_m s_m$, each dissipates power density proportional to $s_m|E|^2$. The field is common to all of them, so process $m$ receives the share $s_m/\sum_l s_l$ of $A_j$. At fixed $n'$, $\mathrm{Im}(n^2)=2n'\kappa$ and the power absorption coefficient is $\alpha=2k_0\kappa$. The shares are therefore ratios of absorption coefficients. This separates interband absorption from free-carrier heating in doped Ge.

## Pseudocode

```
input layers (n[j], d[j]), real n0, real ns, k0
E = 1; F = ns
for j from last layer to first:
    aR = (E + F/n[j])/2
    bR = (E - F/n[j])/2
    p  = exp(i*k0*n[j]*d[j])
    aL = aR/p;  bL = bR*p
    kr = k0*Re(n[j]);  ki = k0*Im(n[j])
    g  = -expm1(-2*ki*d[j])/(2*ki), or d[j] if ki = 0
    q  = exp(i*kr*d[j])*sin(kr*d[j])/kr, or d[j] if kr = 0
    I  = (|aL|^2 + |bR|^2)*g + 2*Re(aL*conj(bL)*q)
    W[j] = k0*Im(n[j]^2)*I
    E = aL + bL;  F = n[j]*(aL - bL)
Einc = (E + F/n0)/2
r = (E - F/n0)/(2*Einc)
norm = n0*|Einc|^2
R = |r|^2;  T = ns/norm;  A[j] = W[j]/norm
split A[j] by the contributions to Im(n[j]^2)
```

For $N$ layers and $M$ wavelengths the time is $O(NM)$. Storage is $O(N)$ at one wavelength if results are written as they are found. Keeping $a_L$ and $b_R$ also allows the generation profile to be evaluated afterwards.

## Stability and failure modes

In the backward sweep, the forward-wave amplitude grows by $e^{k''d}$ and the backward-wave amplitude decays by the same factor. Rounding errors in the growing component grow no faster than that component. A sweep in the opposite direction would amplify errors in the backward wave while the forward wave decayed.

The choice of faces matters too. Suppose $b_L$ is reconstructed by subtraction from the left-face fields with error of order $u|a_L|$, where $u\approx10^{-16}$ is the rounding unit. Multiplying $|b_L|^2$ by $e^{2k''d}$ produces an error of order $u^2e^{2k''d}|a_L|^2$, comparable with $|a_L|^2$ near $k''d=\ln(1/u)\approx37$. Using $b_R$ removes this growing factor.

The field amplitudes can still overflow in an extremely opaque stack. They may be rescaled between layers: if $E$ and $F$ are divided by $s$, the stored $W_j$ and the numerator of $T$ must be divided by $|s|^2$. A single layer that overflows must be subdivided first.

A sign error in $\kappa$ turns loss into gain and can still satisfy closure, so $\kappa\ge0$ should be checked on input. Missing interference does break closure, but the error may be small. Wrong thicknesses and indices need checks against independent data.

## Two limits

If no wave returns from behind, $b=0$ and the flux in an absorber is proportional to $n'|a_L|^2e^{-\alpha z}$. For a contact of thickness $d_1$ in front of an absorber of thickness $d_2$, with equal indices and a matched exit,

$$A_2=(1-R)e^{-\alpha d_1}(1-e^{-\alpha d_2}).$$

This is Beer–Lambert absorption. A reflecting buried interface invalidates it.

For a very thin absorber the field is nearly constant across it, and $A\simeq k_0\mathrm{Im}(n^2)|E|^2d/(n_0|E_{\rm inc}|^2)$. In an ideal standing wave made of two equal amplitudes $|a|$, $|E|^2$ ranges from zero to $4|a|^2$. Position can then matter as much as thickness. In a layer spanning several fringes, the interference term largely averages out.

## Worked photodiode

Light at 1550 nm enters from air through 193.75 nm of nitride, then meets 100 nm of n$^+$ Ge, 1000 nm of i-Ge, 200 nm of p$^+$ Si, 2000 nm of oxide and a Si substrate. The real indices of nitride, Ge, Si and oxide are 2.0, 4.2, 3.48 and 1.444. These and the loss parameters are rough typical values.

The Ge interband coefficient follows a square-root direct edge, with photon energy and gap in eV:

$$\alpha=\frac{20000\sqrt{0.7999-0.770}}{0.7999}
\simeq4323\ {\rm cm^{-1}} .$$

Hence $\kappa=\alpha\lambda/(4\pi)=0.0533$. Free-carrier coefficients of 200 and 60 cm$^{-1}$ are added in n$^+$ Ge and p$^+$ Si.

The sweep gives $r=-0.3677+0.1341i$, so $R=0.3677^2+0.1341^2=15.32\%$. The power budget is

$$15.32\%+35.74\%+44.50\%+4.44\%=100.00\%,$$

for reflection, transmission, i-Ge and contacts. The contact total consists of 4.16% interband absorption in n$^+$ Ge, 0.19% free-carrier absorption there and 0.08% in p$^+$ Si. Transmission is thus a much larger loss than contact absorption.

The i-Ge result has a forward part of 34.24%, a backward part of 9.62% and an interference part of 0.65%. Since $\alpha d=0.432$, one pass absorbs $1-e^{-0.432}=0.351$ of a travelling wave. The forward flux entering i-Ge is therefore $0.3424/0.351=0.975$ of the incident flux, and $0.975\times0.649=0.633$ reaches its back. The backward flux starting there is $0.0962/0.351=0.274$. Their ratio shows that the structure below i-Ge reflects about 43%. This returning light explains why the Beer–Lambert estimate at the same $R$, 28.4% with free-carrier loss in the contact included, is far below 44.5%.

If one collected electron–hole pair results from each photon absorbed in i-Ge, the responsivity in A/W is the absorptance divided by the photon energy in eV: $0.4450/0.7999=0.556$ A/W. Adding every interband pair from n$^+$ Ge gives 0.608 A/W. These values bracket contact collection with full i-Ge collection; recombination in i-Ge could put a device below both.

## What the checks establish

Direct numerical integration of the wave equation, with dissipation accumulated along the path, reproduced $R$, $T$ and every $A_j$ to $2.3\times10^{-11}$ of incident power. Closure held within $10^{-12}$.

Doubling the i-Ge coefficient changed its absorption from 44.5% to 66.9%, while closure still held within $10^{-12}$. Omitting interference made the sum too large by 0.30 percentage points. The i-Ge interference is positive, so the two contacts together contribute a negative amount that outweighs it.

The split between loss processes was tested by replacing n$^+$ Ge with 100 cells, each 1 nm thick, in which the two processes occupied separate sublayers. Both absorptions agreed with the proportional split within 0.2%.

## The coating and layer thicknesses

The quarter-wave nitride does not help this stack at the nominal oxide thickness, although it can at others. Removing the nitride from the nominal stack, with all else fixed, lowers $R$ from 15.3% to 11.7% and raises i-Ge absorption from 44.5% to 46.4%. The reason follows from the layer matrix. Define $Y=F/E$. For $kd=\pi/2$,

$$Y_L=\frac{-in_cE_R}{-iF_R/n_c}=\frac{n_c^2}{Y_R},$$

where $n_c=2$ is the nitride index. In air, $r=(1-Y_L)/(1+Y_L)$, so $Y_L=(1-r)/(1+r)$ and

$$Y_R=4\frac{1+r}{1-r}\simeq1.79+0.57i .$$

A semi-infinite Ge absorber would have $Y_R\simeq4.2$, close to the value 4 that this coating matches to air. Buried reflections change the value at the Ge surface. Without nitride, $|(1-Y_R)/(1+Y_R)|^2=11.7\%$, as found. A coating must therefore be designed for the whole stack when the returning wave is strong.

Changing a lossless layer by $\lambda/(2n)$ adds $2\pi$ to its round-trip phase and restores the same response. Over one such oxide span, 537 nm, i-Ge absorption ranges from 33.9% to 47.9% with the other layers fixed. Changing i-Ge thickness by up to 2% gives 44.1% to 44.5%; the nominal design lies at the top of that range.

## Relation to a real device

Ge grown on Si can have tensile strain, which lowers its direct gap and strengthens absorption at 1550 nm. The proximity of photon energy and gap makes the coefficient uncertain. With indices and strain fixed, the 0.770 eV gap assigned to 300 K and a gap slope of $-0.40$ meV/K, i-Ge absorption becomes 18.4% at 233 K and 52.9% at 358 K. Among the effects sized here, temperature moves the result most. The 233 K value is especially uncertain because the square-root edge omits the applied field, broadening and the absorption tail.

A uniform field also changes the edge. In a one-band-pair model without electron–hole attraction, motion along the field contributes $\mathrm{Ai}^2(t)$ and transverse motion a constant density of states. Because $\mathrm{Ai}''=t\,\mathrm{Ai}$, the derivative of $t\,\mathrm{Ai}^2-\mathrm{Ai}'^2$ is $\mathrm{Ai}^2$, so integration from $x$ to infinity gives $\mathrm{Ai}'^2(x)-x\mathrm{Ai}^2(x)$. This tends to $\sqrt{-x}/\pi$ for large negative $x$. Matching the zero-field edge in that limit fixes the prefactor and replaces $\sqrt{\hbar\omega-E_g}$ by $\pi\sqrt{\theta}\,[\mathrm{Ai}'^2(x)-x\mathrm{Ai}^2(x)]$, where $x=(E_g-\hbar\omega)/\theta$ and $\theta=(e^2\mathcal E^2\hbar^2/2\mu)^{1/3}$; $\mathcal E$ is the field and $\mu$ the reduced mass. For 2 V across i-Ge and $\mu=0.034m_e$, the absorption rises to 47.4%. The field, 0.020 MV/cm, is below the rough breakdown value of 0.1 MV/cm.

In the contact, 50 meV of gap narrowing would raise n$^+$ Ge interband absorption to 6.7% and reduce i-Ge absorption to 43.4%. Taken alone, without gap narrowing, the plasma index shift at $2\times10^{19}$ cm$^{-3}$ changes i-Ge absorption from 44.5% to 44.2%. These electrons are degenerate, with the Fermi energy 36 meV above the L-valley edge. For an assumed 0.12 eV separation to the $\Gamma$ edge, occupation there is about 4%, so neglecting state filling is reasonable in this estimate.

A polished substrate back can return light. If the substrate is lossless and its phase averages out, summing successive returns gives

$$A_{\rm tot}=A+TR_bA'(1+R_bR'+\cdots)
=A+\frac{TR_bA'}{1-R_bR'} .$$

Primes denote i-Ge absorption and stack reflection for light from below. With $R_b=30.6\%$, useful absorption becomes 47.1%. This is an average over phase. With a narrow laser line and a flat, parallel substrate, the value depends on the exact substrate thickness and can lie well above or below this average.

For a focused beam of numerical aperture 0.14, the edge ray accumulates a one-pass phase difference of 0.07 rad relative to normal incidence, small compared with a fringe. Roughness, metal shading and carrier transport require additional models. The numerical output follows.

## Computed results

```
Wavelength: 1550 nm; photon energy: 0.7999 eV
Real indices nitride, Ge, Si, oxide: 2.0, 4.2, 3.48, 1.444
Nitride thickness: 193.75 nm
n+ Ge, i-Ge thickness: 100, 1000 nm
p+ Si, oxide thickness: 200, 2000 nm
Direct edge: 0.770 eV; strength: 20000 eV^0.5/cm
Ge interband coefficient: 4323.3 1/cm
Free-carrier loss n+ Ge, p+ Si: 200, 60 1/cm
i-Ge extinction index kappa: 0.05333
Reflection amplitude r: -0.36770 +0.13408 i
Reflectance R: 15.318 %
Transmittance T into substrate: 35.742 %
Useful i-Ge absorption: 44.503 %
n+ Ge interband absorption: 4.162 %
n+ Ge free-carrier absorption: 0.1925 %
p+ Si free-carrier absorption: 0.0831 %
Total contact absorption: 4.438 %
Sum R + T + A: 100.000000 %
Closure error below 1e-12: True
i-Ge forward part: 34.235 %
i-Ge backward part: 9.618 %
i-Ge interference part: +0.650 %
Closure error without interference: +0.3037 %
Largest difference from wave equation: 2.3e-11
i-Ge absorption with doubled coefficient: 66.907 %
Responsivity, i-Ge only: 0.5564 A/W
Responsivity, plus n+ Ge interband: 0.6084 A/W
Single-pass i-Ge estimate at same R: 28.409 %
Uncoated R, i-Ge absorption: 11.718, 46.395 %
Oxide scan span: 536.7 nm
i-Ge range over oxide scan: 33.858 to 47.930 %
i-Ge range for 2% thickness error: 44.095 to 44.503 %
Gap temperature slope: -0.40 meV/K
At 233 K: alpha 1391.7 1/cm; i-Ge 18.380 %
At 358 K: alpha 5761.5 1/cm; i-Ge 52.939 %
Junction voltage: 2.0 V; reduced mass: 0.034 m_e
Field, rough breakdown: 0.020, 0.100 MV/cm
Franz-Keldysh alpha: 4746.9 1/cm; i-Ge 47.411 %
Contact gap narrowing: 50 meV
With narrowing, n+ Ge interband: 6.689 %
With narrowing, i-Ge absorption: 43.413 %
n+ Ge doping: 2.0e+19 1/cm3; optical mass: 0.12 m_e
Plasma index shift: -0.0428; i-Ge 44.180 %
L-valley Fermi energy above band edge: 35.7 meV
Gamma-edge occupation: 3.70 %
Polished substrate back R: 30.64 %; i-Ge 47.052 %
Beam aperture: 0.14; edge-ray one-pass phase error: 0.0717 rad
```
